# Rapid-scan response and its deconvolution

A field sweep that crosses an EPR line quickly leaves a distorted, oscillating record. This guide derives the exact relation between that record and the slow-scan spectrum in linear response, then applies it to a model doped semiconductor. At each **Predict** prompt, stop and try the next step before reading on.

## 1. Premises and conventions

1. Electron spins obey the Bloch equations with relaxation times $T_1$ and $T_2$. Their equilibrium magnetization $M_0$ is constant during the sweep.
2. The driving field is circularly polarized with amplitude $B_1$ and fixed angular frequency $\omega$. It rotates in the sense of the electron precession. With $\gamma=g\mu_B/\hbar>0$, define $\omega_1=\gamma B_1$.
3. The static field rises linearly. A spin packet with intrinsic offset $\delta$ has the instantaneous offset
$$\Delta(t)=\gamma B(t)-\omega+\delta=bt+\delta,\qquad b=\gamma\,\frac{dB}{dt}>0 .$$
4. Packets are independent and have a normalized distribution $p(\delta)$.
5. The spins start in equilibrium, long before a single passage through resonance.
6. The Fourier transform is
$$\mathrm{FT}[f](x)=\int_{-\infty}^{\infty}f(t)\,e^{+ixt}\,dt .$$
The plus sign makes $x$ equal to the sweep offset, as Section 4 shows.

In the frame rotating at $\omega$, the magnetization turns about the vector $(\omega_1,0,\Delta)$, so that $\dot{\mathbf M}=(\omega_1,0,\Delta)\times\mathbf M$ before relaxation is added. With $m=M_x+iM_y$, the components give
$$\dot m=\left(i\Delta-\frac1{T_2}\right)m-i\omega_1M_z,\qquad
\dot M_z=\omega_1M_y+\frac{M_0-M_z}{T_1}.$$

## 2. The linear response

**Predict:** which replacement makes the first equation independent of the second?

Expand in powers of $\omega_1$. The transverse magnetization starts at first order, and $M_z$ departs from $M_0$ at second order. To first order, $M_z$ is therefore replaced by $M_0$. Write $m=-i\omega_1M_0\,r_\delta(t)$. Then
$$\dot r_\delta=\left[i(bt+\delta)-\frac1{T_2}\right]r_\delta+1. \tag{1}$$

### How weak must the drive be?

Switch the drive on at $t_0$, and let $\varphi(t)=bt^2/2+\delta t$. Solving (1) with an integrating factor gives
$$r_\delta(t)=\int_{t_0}^{t}e^{-(t-s)/T_2}e^{i\varphi(t)-i\varphi(s)}\,ds .$$
Since $M_y=-\omega_1M_0\,\mathrm{Re}\,r_\delta$, the leading depletion $q=M_0-M_z$ obeys
$$\dot q=-\frac{q}{T_1}+\dot Q,\qquad Q(t)=\omega_1^2M_0\int_{t_0}^t\mathrm{Re}\,r_\delta(s)\,ds .$$

The double integral in $Q$ covers the half of a square where one time precedes the other. Its real part is half the integral over the full square, with kernel $e^{-|s-s'|/T_2}$. This kernel is the Fourier integral of a positive, normalized Lorentzian $L(\nu)$, so
$$Q(t)=\frac{\omega_1^2M_0}{2}\int L(\nu)\left|\int_{t_0}^te^{i\varphi(s)+i\nu s}\,ds\right|^2d\nu .$$

**Predict:** why does the inner integral stay bounded however long the sweep lasts?

Its phase is quadratic with second derivative $b$. Measure time from the stationary point. The interval $|s|<\epsilon$ contributes at most $2\epsilon$. On each side outside it, integration by parts gives
$$\left|\int_\epsilon^{u}e^{ibs^2/2}ds\right|
\le\frac1{b\epsilon}+\frac1{bu}+\frac1b\int_\epsilon^u\frac{ds}{s^2}=\frac2{b\epsilon}.$$
The total is at most $2\epsilon+4/(b\epsilon)$. Choosing $\epsilon=\sqrt{2/b}$ makes this $4\sqrt2/\sqrt b$. Hence
$$0\le Q(t)\le \frac{16\,\omega_1^2}{b}M_0 .$$

Solving for $q$ and integrating by parts,
$$q(t)=Q(t)-\frac1{T_1}\int_{t_0}^te^{-(t-s)/T_1}Q(s)\,ds .$$
Both terms on the right lie between zero and the bound on $Q$, so
$$|q(t)|\le\frac{16\,\omega_1^2}{b}M_0. \tag{2}$$

The bound does not depend on $t_0$, $T_1$, $T_2$ or $\delta$. The condition $\omega_1^2\ll b$ therefore makes the leading depletion small for every packet in a single passage from equilibrium. Now let $t_0\to-\infty$.

## 3. The driving phase turns the response into a convolution

Equation (1) has a time-dependent coefficient, so its solution is not a convolution in the original frame.

**Predict:** which phase factor removes the term $ibt$?

Take
$$d(t)=e^{-ibt^2/2},\qquad \dot d=-ibt\,d .$$
The product rule and (1) give
$$\frac{d}{dt}(r_\delta d)=\left(i\delta-\frac1{T_2}\right)r_\delta d+d .$$
The coefficient is now constant, and the solution is
$$r_\delta(t)d(t)=\int_0^\infty e^{(i\delta-1/T_2)\tau}\,d(t-\tau)\,d\tau .$$

Average over the packets, with $r=\int p(\delta)r_\delta\,d\delta$, and define
$$G(\tau)=e^{-\tau/T_2}\int p(\delta)e^{i\delta\tau}\,d\delta\quad(\tau\ge0),\qquad G(\tau)=0\quad(\tau<0).$$
With the drive off and the sweep stopped at $\gamma B=\omega$, a unit transverse magnetization evolves as $G$. Thus $G$ is the normalized free induction decay, and
$$\boxed{\,r(t)\,d(t)=(G*d)(t)\,}. \tag{3}$$

## 4. What is the slow-scan spectrum?

Divide (3) by $d(t)$. Because
$$\frac{d(t-\tau)}{d(t)}=e^{ibt\tau-ib\tau^2/2},$$
the response is
$$r(t)=\int_0^\infty G(\tau)\,e^{ibt\tau}\,e^{-ib\tau^2/2}\,d\tau. \tag{4}$$

**Predict:** what remains when $b\to0$ while the sweep offset $x=bt$ is held fixed?

The factor $e^{-ib\tau^2/2}$ tends to one. The integrand is bounded by $e^{-\tau/T_2}$, so dominated convergence permits the limit under the integral:
$$r\to S(x)=\int_0^\infty G(\tau)e^{ix\tau}d\tau=\mathrm{FT}[G](x).$$
This is the slow-scan spectrum in linear response. The factor $\omega_1$ was divided out before the limit, so the limit concerns the linear coefficient. The real part of $S$ is absorption and the imaginary part is dispersion.

## 5. Deconvolution

The convolution theorem suggests a product, but $d$ has constant modulus and is not absolutely integrable. Insert a Gaussian factor:
$$d_\epsilon(t)=e^{-(\epsilon+ib)t^2/2},\qquad \epsilon>0 .$$
Completing the square gives
$$\mathrm{FT}[d_\epsilon](x)=\sqrt{\frac{2\pi}{\epsilon+ib}}\;
\exp\left[-\frac{x^2}{2(\epsilon+ib)}\right]. \tag{5}$$

Now $G$ and $d_\epsilon$ are both absolutely integrable, so Fubini's theorem gives $\mathrm{FT}[G*d_\epsilon]=S\,\mathrm{FT}[d_\epsilon]$. As $\epsilon\to0$, both $G*d_\epsilon$ and $S\,\mathrm{FT}[d_\epsilon]$ converge pointwise and remain bounded. The equality therefore survives as an equality of tempered distributions, with
$$\mathrm{FT}[d](x)=\sqrt{\frac{2\pi}{b}}\;e^{-i\pi/4}\,e^{ix^2/(2b)}. \tag{6}$$

**Predict:** could the division fail at some frequency?

No. The modulus of (6) is $\sqrt{2\pi/b}$ at every $x$. Moreover, $G$ is square-integrable, so $S$ is too. By Plancherel's theorem $r\,d$ is then square-integrable, and its transform is an ordinary square-integrable function. Therefore
$$\boxed{\,S(x)=\frac{\mathrm{FT}[r\,d](x)}{\mathrm{FT}[d](x)}\,} \tag{7}$$
for almost every $x$. With the opposite Fourier sign, the same quotient would give the spectrum at $-x$.

## 6. When do wiggles trail the resonance?

Take a Lorentzian distribution $p(\delta)$ centred at zero with half-width $\Gamma$. Its Fourier integral is $e^{-\Gamma\tau}$, so
$$G(\tau)=e^{-\tau/T_2^*},\qquad \frac1{T_2^*}=\frac1{T_2}+\Gamma .$$

With $a=1/T_2^*-ibt$, the integral (4) is Gaussian on a half-line:
$$r(t)=\sqrt{\frac{\pi}{2b}}\,e^{-i\pi/4}e^{z^2}\mathrm{erfc}(z),\qquad
z=\frac{a\,e^{-i\pi/4}}{\sqrt{2b}}. \tag{8}$$

**Predict:** which part of this expression remembers the passage through resonance?

For $t>0$, use $\mathrm{erfc}(z)=2-\mathrm{erfc}(-z)$. The constant 2 yields
$$w(t)=\sqrt{\frac{2\pi}{b}}\;e^{-t/T_2^*}\,
\exp\left[i\left(\frac{bt^2}{2}-\frac{1}{2b{T_2^*}^2}-\frac{\pi}{4}\right)\right].$$
This is a free decay, and its phase runs quadratically against the fixed drive frequency. The remainder $r-w$ tends to $1/a$ at late times, by the leading asymptotic form $\mathrm{erfc}(\zeta)\sim e^{-\zeta^2}/(\zeta\sqrt\pi)$ with $\zeta=-z$. Since $1/a=S(bt)$, this part follows the slow-scan spectrum, while $w$ supplies the wiggles.

To turn this into a criterion, set $\beta=b{T_2^*}^2$. The phase $bt^2/2$ has advanced by half a turn at $t_\pi=\sqrt{2\pi/b}$. Compare $|w|$ at that time with the slow-scan magnitude at the same offset:
$$\rho=\frac{|w(t_\pi)|}{|S(bt_\pi)|}
=\sqrt{y^2+4\pi^2}\;e^{-y},\qquad y=\sqrt{\frac{2\pi}{\beta}} .$$

The derivative of $\ln\rho$ is $y/(y^2+4\pi^2)-1$. It is negative because $y^2-y+4\pi^2>0$. So $\rho$ falls with $y$ and rises with $\beta$:

| $\beta=b{T_2^*}^2$ | $\rho$ |
|---|---|
| 1/10 | 0.00365 |
| 1 | 0.552 |
| 10 | 2.87 |

The ratio equals one at $\beta=$ 1.78. By this measure, wiggles become as large as the slow-scan signal when $b{T_2^*}^2$ is of order one.

## 7. Numerical illustration at 250 MHz

Consider a model doped semiconductor with one Lorentzian electron-spin line. Its assumed parameters are $g=$ 2 and $T_2^*=$ 1000 ns. The drive frequency is 250 MHz, the sweep rate is 50 T/s, and the rotating-field amplitude is 10⁻⁷ T. All results below belong to this model.

**Resonance field.** The line centre lies at
$$B_0=\frac{\omega}{\gamma},$$
which is 0.00893 T. The drive frequency fixes this position, while the response about it depends on $b$ and $G$.

**Weak-drive check.** The sweep rate in angular frequency is $b=$ 8.79 × 10¹² s$^{-2}$, and $\omega_1=$ 1.76 × 10⁴ s$^{-1}$. The bound (2) on the relative depletion is
$$\frac{16\,\omega_1^2}{b}=\text{5.63 × 10⁻⁴} .$$
This is below one thousandth.

**Predict:** should this sweep show wiggles?

Here $b{T_2^*}^2=$ 8.79, which exceeds the value at which $\rho=1$. The ratio is $\rho=$ 2.72, so at $t_\pi$ the wiggle is larger than the slow-scan signal.

**Deconvolution.** Choose the offset $x=1/T_2^*$, where
$$\frac{S}{T_2^*}=\frac{1}{1-i}=\frac{1+i}{2}.$$
Compute the swept record from (8) between $t=-5T_2^*$ and $t=8T_2^*$. Multiply it by $d(t)$, transform it numerically over this interval, and divide by (6).

| Quantity at $x=1/T_2^*$, in units of $T_2^*$ | Real part | Imaginary part |
|---|---|---|
| Swept signal read directly at $t=x/b$ | 0.372 | −0.161 |
| Deconvolved finite record | 0.501 | 0.499 |
| Slow-scan spectrum | 1/2 | 1/2 |

The direct reading has too little absorption and a dispersion of the wrong sign. The quotient restores both parts of the slow-scan spectrum to within one percent.